# Transmission of a resonator containing a double quantum dot

## The system and the result

A microwave resonator of angular frequency $\omega_r$ is connected to two transmission lines. A tone of angular frequency $\omega$ enters at port 1, and the transmitted wave leaves at port 2. Stored energy escapes through the ports at rates $\kappa_1$ and $\kappa_2$ and is lost internally at rate $\kappa_i$, so the total photon loss rate is $\kappa=\kappa_1+\kappa_2+\kappa_i$. One gate of a double quantum dot is wired to the resonator, so that the resonator voltage moves an electron between the two dots.

Time is written $\tau$, and signals vary as $e^{-i\omega\tau}$. Replacing $i$ by $-j$ converts a complex amplitude to the $e^{+j\omega\tau}$ convention. All frequencies are angular, and numerical frequencies and rates are quoted after division by $2\pi$.

The double dot has a transition frequency $\omega_q$, an energy relaxation rate $\gamma_1$, a pure dephasing rate $\gamma_\phi$ and a coupling rate $g$ to the resonator. The result to be derived is

$$
t(\omega)=\frac{\sqrt{\kappa_1\kappa_2}}{\dfrac{\kappa}{2}+i(\omega_r-\omega)+\dfrac{g^2}{G+i(\omega_q-\omega)}},\qquad G=\frac{\gamma_1}{2}+\gamma_\phi . \tag{1}
$$

Here $G$ is the decay rate of the charge coherence. The scattering parameter $S_{21}$ is the mean outgoing amplitude at port 2 divided by the incoming amplitude at port 1. With the phase references chosen below, both derivations give $S_{21}=-t$.

### The dot and its coupling

The electron is restricted to one orbital in each dot, $|\mathrm L\rangle$ and $|\mathrm R\rangle$, and its spin is taken to be uncoupled. With an energy difference $\varepsilon$ between the orbitals and a tunnel coupling $t_c>0$, the Hamiltonian is

$$
H_d=\frac{\varepsilon}{2}s_z+t_c s_x ,
$$

where $s_z=|\mathrm L\rangle\langle \mathrm L|-|\mathrm R\rangle\langle \mathrm R|$ and $s_x=|\mathrm L\rangle\langle \mathrm R|+|\mathrm R\rangle\langle \mathrm L|$. The level splitting is $\hbar\omega_q=\sqrt{\varepsilon^2+4t_c^2}$. Define an angle by $\cos\theta=\varepsilon/\hbar\omega_q$ and $\sin\theta=2t_c/\hbar\omega_q$. The excited and ground states are then

$$
|+\rangle=\cos\tfrac{\theta}{2}|\mathrm L\rangle+\sin\tfrac{\theta}{2}|\mathrm R\rangle,\qquad |-\rangle=\sin\tfrac{\theta}{2}|\mathrm L\rangle-\cos\tfrac{\theta}{2}|\mathrm R\rangle .
$$

In this basis let $\sigma_-=|-\rangle\langle+|$, $\sigma_+=\sigma_-^\dagger$ and $\sigma_z=2\sigma_+\sigma_--1$. The position operator becomes $s_z=\cos\theta\,\sigma_z+\sin\theta\,(\sigma_++\sigma_-)$.

A resonator voltage $V$ changes $\varepsilon$ by $\beta eV$, where $\beta$ is the differential lever arm of the gate and $e$ is the elementary charge. The interaction is therefore

$$
H_{\rm int}=-Q_dV,\qquad Q_d=-\frac{\beta e}{2}s_z , \tag{2}
$$

and $Q_d$ is the charge that the electron's position induces on the gate. Its matrix element between the two levels has magnitude $q=\tfrac12\beta e\sin\theta$.

Let $C$ be the total capacitance of the resonator. Half of the zero-point energy $\hbar\omega_r/2$ is electric, so the root-mean-square zero-point voltage is $V_0=\sqrt{\hbar\omega_r/2C}$. The coupling rate is defined by

$$
g=\frac{qV_0}{\hbar},\qquad g^2=\frac{q^2\omega_r}{2\hbar C}. \tag{3}
$$

Thus $g=g_0\sin\theta$, where $g_0=\beta eV_0/2\hbar$ is the value at $\varepsilon=0$.

### Premises common to both routes

1. **Ground state.** The lines and the dot's environment carry no thermal excitations, which is the limit $k_BT\ll\hbar\omega_r,\hbar\omega_q$.
2. **Weak drive.** The response is taken to first order in the incoming amplitude, in the steady state.
3. **Narrow band.** The quantities $g_0$, $\kappa$, $G$, $|\omega_r-\omega|$ and $|\omega_q-\omega|$ are all small compared with $\omega_r$.

## Route 1: quantum equations of motion

This route quantizes the resonator and the lines, eliminates the lines, and solves for the mean field.

### Step 1: the Hamiltonian

Write the resonator voltage as $V=V_0(a+a^\dagger)$, where $a$ annihilates a photon and $[a,a^\dagger]=1$. Insertion into Eq. (2) produces three kinds of term. Under the uncoupled motion, $a^\dagger\sigma_-$ and its conjugate oscillate at $|\omega_q-\omega_r|$, $a\sigma_-$ and its conjugate at $\omega_q+\omega_r$, and $\sigma_z(a+a^\dagger)$ at $\omega_r$. The rotating-wave approximation, applied under premise 3, keeps the slow pair and drops the others:

$$
H=\hbar\omega_r a^\dagger a+\hbar\omega_q\sigma_+\sigma_-+\hbar g\,(a^\dagger\sigma_-+a\sigma_+). \tag{4}
$$

### Step 2: eliminating the lines

Each port $n$ is a continuum of modes $b_n(\nu)$ of frequency $\nu$, with $[b_n(\nu),b_n^\dagger(\nu')]=\delta(\nu-\nu')$. Internal loss is represented by a third continuum with no incoming signal. The coupling is taken to be independent of frequency, and the frequency integrals extend over the whole real axis:

$$
H_n=\int d\nu\,\hbar\nu\,b_n^\dagger b_n+i\hbar\sqrt{\frac{\kappa_n}{2\pi}}\int d\nu\,(a^\dagger b_n-b_n^\dagger a).
$$

The Heisenberg equation of a line mode is $\dot b_n=-i\nu b_n-\sqrt{\kappa_n/2\pi}\,a$. Integration from an early time $\tau_0$ gives

$$
b_n(\nu,\tau)=b_n(\nu,\tau_0)e^{-i\nu(\tau-\tau_0)}-\sqrt{\frac{\kappa_n}{2\pi}}\int_{\tau_0}^{\tau}e^{-i\nu(\tau-\tau')}a(\tau')\,d\tau' .
$$

Now integrate over $\nu$ and divide by $\sqrt{2\pi}$. The first term defines the incoming field $b_{n,\rm in}(\tau)$, normalized so that $\langle b_{n,\rm in}^\dagger b_{n,\rm in}\rangle$ is a photon flux. The second term contains $\delta(\tau-\tau')$ at the end of the integration range, where it counts with weight one half. Integrating backward from a late time instead defines the outgoing field $b_{n,\rm out}$ and reverses the sign of the second term. The two forms are

$$
\frac{1}{\sqrt{2\pi}}\int b_n\,d\nu=b_{n,\rm in}-\frac{\sqrt{\kappa_n}}{2}a=b_{n,\rm out}+\frac{\sqrt{\kappa_n}}{2}a .
$$

Their equality is the input-output relation

$$
b_{n,\rm out}=b_{n,\rm in}-\sqrt{\kappa_n}\,a . \tag{5}
$$

Each continuum adds $\sqrt{\kappa_n/2\pi}\int b_n\,d\nu=\sqrt{\kappa_n}\,b_{n,\rm in}-\kappa_n a/2$ to $\dot a$. Let port 1 carry a coherent tone with $\langle b_{1,\rm in}\rangle=Ae^{-i\omega\tau}$, and let the other inputs be in vacuum. Together with Eq. (4), this gives

$$
\frac{d\langle a\rangle}{d\tau}=-\left(i\omega_r+\frac{\kappa}{2}\right)\langle a\rangle-ig\langle\sigma_-\rangle+\sqrt{\kappa_1}\,Ae^{-i\omega\tau}. \tag{6}
$$

### Step 3: damping of the dot

The dot's environment is taken to be memoryless and independent of the lines. It is described by Lindblad terms, which add to the rate of change of the mean of any dot operator $O$ the amount

$$
\gamma_1\left\langle\sigma_+O\sigma_--\tfrac12\sigma_+\sigma_-O-\tfrac12O\sigma_+\sigma_-\right\rangle+\frac{\gamma_\phi}{2}\left\langle\sigma_zO\sigma_z-O\right\rangle .
$$

For $O=\sigma_-$ the first bracket is $-\langle\sigma_-\rangle/2$. The second is $-2\langle\sigma_-\rangle$, because $\sigma_z\sigma_-\sigma_z=-\sigma_-$. The coherence therefore decays at the rate $G=\gamma_1/2+\gamma_\phi$. Adding the motion under Eq. (4), with $[\sigma_+,\sigma_-]=\sigma_z$, gives

$$
\frac{d\langle\sigma_-\rangle}{d\tau}=-(i\omega_q+G)\langle\sigma_-\rangle+ig\langle\sigma_z a\rangle . \tag{7}
$$

### Step 4: closing the equations

Equation (7) contains a new unknown, $\langle\sigma_za\rangle=-\langle a\rangle+2\langle\sigma_+\sigma_-a\rangle$. To find its order in $A$, classify states by the number of excitations, $N=a^\dagger a+\sigma_+\sigma_-$. The Hamiltonian (4) conserves $N$, and damping cannot raise it. Each action of the drive changes $N$ by one on one side of the density matrix.

By premise 1 the undriven state has $N=0$. A density-matrix element between states with $N$ and $N'$ excitations is therefore at least of order $|A|^{N+N'}$. The operator $\sigma_+\sigma_-a$ needs both a photon and an excited dot, so its lowest contribution connects $N=2$ with $N'=1$ and is of order $|A|^3$. To first order in the drive, $\langle\sigma_za\rangle=-\langle a\rangle$, and Eqs. (6) and (7) form a closed linear pair.

### Step 5: the steady state

Put $\langle a\rangle=\alpha e^{-i\omega\tau}$ and $\langle\sigma_-\rangle=\eta e^{-i\omega\tau}$. The pair becomes

$$
\left[\frac{\kappa}{2}+i(\omega_r-\omega)\right]\alpha+ig\eta=\sqrt{\kappa_1}\,A,\qquad \left[G+i(\omega_q-\omega)\right]\eta=-ig\alpha .
$$

Solving the second equation for $\eta$ and inserting it in the first gives

$$
\alpha=\frac{\sqrt{\kappa_1}\,A}{\kappa/2+i(\omega_r-\omega)+\Sigma},\qquad \Sigma=\frac{g^2}{G+i(\omega_q-\omega)} . \tag{8}
$$

No signal enters port 2, so Eq. (5) gives the outgoing amplitude $-\sqrt{\kappa_2}\,\alpha$. Division by $A$ yields $S_{21}=-t$, with $t$ as in Eq. (1).

## Route 2: circuit analysis with a dot admittance

This route uses Kirchhoff's laws for the resonator and linear-response theory for the dot. The field is a classical voltage throughout.

### Step 1: the network

The resonator is a node connected to ground by an inductance $L$, a capacitance $C_0$ and a loss resistance $R_i$ in parallel. In the $e^{-i\omega\tau}$ convention their admittance is

$$
Y_0=\frac{1}{R_i}-i\omega C_0+\frac{i}{\omega L}.
$$

Capacitors $C_1$ and $C_2$ connect the node to two matched lines of real impedance $Z_0$. Seen from the node, port $n$ is a capacitor in series with $Z_0$, with admittance

$$
Y_n=\frac{1}{Z_0+i/(\omega C_n)} .
$$

The dot adds an admittance $Y_d$ from the node to ground. An incoming wave of amplitude $V_{\rm in}$ is equivalent, by Thévenin's theorem, to a source $2V_{\rm in}$ behind $Z_0$. Current conservation at the node then reads

$$
(2V_{\rm in}-V)Y_1=(Y_0+Y_2+Y_d)V .
$$

The current $Y_2V$ flows into line 2 and produces the outgoing wave $V_{\rm out}=Z_0Y_2V$. The ratio $V_{\rm out}/V_{\rm in}$ is

$$
S_{21}=\frac{2Z_0Y_1Y_2}{Y_0+Y_1+Y_2+Y_d}. \tag{9}
$$

### Step 2: the dot as a complex capacitance

A small voltage induces a mean charge $\delta\langle Q_d\rangle=C_d(\omega)V$ on the gate. The current is its time derivative, so $Y_d=-i\omega C_d$. For a system in a stationary state perturbed by $-Q_dV$, the Kubo formula of first-order perturbation theory gives

$$
C_d(\omega)=\frac{i}{\hbar}\int_0^\infty\left\langle[Q_d(\tau),Q_d(0)]\right\rangle e^{i\omega\tau}\,d\tau . \tag{10}
$$

The average is taken for the undriven dot in its ground state, with its environment and without the resonator.

Acting on $|-\rangle$, the operator $Q_d$ returns a multiple of $|-\rangle$ plus the term $-q|+\rangle$. Hence

$$
\langle Q_d(\tau)Q_d(0)\rangle=\langle Q_d\rangle^2+q^2c(\tau),
$$

where $c(\tau)$ is the mean amplitude for the excited state to survive for a time $\tau$, with its phase measured against the ground state. The opposite operator order gives the complex conjugate. The constant cancels in the commutator, which equals $q^2[c(\tau)-c^*(\tau)]$.

### Step 3: the survival amplitude

Two independent processes reduce $c(\tau)$. First, the excited state decays into an empty continuum with a flat spectrum. By the Weisskopf–Wigner result for weak coupling, the survival probability is $e^{-\gamma_1\tau}$, so the amplitude carries a factor $e^{-\gamma_1\tau/2}$. Any level shift is included in $\omega_q$.

Second, the transition frequency fluctuates by $\delta\omega(\tau)$, taken as Gaussian white noise of zero mean with $\langle\delta\omega(\tau)\delta\omega(\tau')\rangle=2\gamma_\phi\delta(\tau-\tau')$. The accumulated phase $\varphi=\int_0^\tau\delta\omega\,d\tau'$ is Gaussian with variance $2\gamma_\phi\tau$. Its average factor is $\langle e^{-i\varphi}\rangle=e^{-\langle\varphi^2\rangle/2}=e^{-\gamma_\phi\tau}$. The product of the factors is

$$
c(\tau)=e^{-i\omega_q\tau}e^{-(\gamma_1/2+\gamma_\phi)\tau}=e^{-i\omega_q\tau-G\tau}.
$$

White noise acting after a given instant is independent of the voltage at that instant. The mean charge is therefore the mean response applied to the mean voltage, and the averaged $C_d$ can be used in Eq. (9). The integral in Eq. (10) gives

$$
C_d(\omega)=\frac{q^2}{\hbar}\left[\frac{1}{\omega_q-\omega-iG}+\frac{1}{\omega_q+\omega+iG}\right]. \tag{11}
$$

For $\omega\to0$ and $G\to0$ this becomes $2q^2/\hbar\omega_q$. That value equals the quantum capacitance $-\partial^2E_-/\partial V^2$ at $V=0$, obtained from the ground-state energy $E_-=-\tfrac12\sqrt{(\varepsilon+\beta eV)^2+4t_c^2}$.

### Step 4: the narrow-band limit

Take the coupling capacitors to be small, $\omega C_nZ_0\ll1$. To second order in $C_n$,

$$
Y_n\simeq-i\omega C_n+\omega^2C_n^2Z_0 .
$$

The first term adds to the capacitance, so that $C=C_0+C_1+C_2$ and $\omega_r=1/\sqrt{LC}$. The second term is a conductance. A conductance across a parallel resonator drains its energy at a rate equal to the conductance divided by $C$, which identifies

$$
\kappa_n=\frac{\omega_r^2C_n^2Z_0}{C},\qquad \kappa_i=\frac{1}{R_iC}. \tag{12}
$$

Under premise 3 the reactive part of the network is

$$
-i\omega C+\frac{i}{\omega L}=iC\,\frac{\omega_r^2-\omega^2}{\omega}\simeq2iC(\omega_r-\omega).
$$

The second term of Eq. (11) has the relative magnitude $|\omega_q-\omega-iG|/|\omega_q+\omega+iG|$, which vanishes in the same limit. Keeping the first term and setting the prefactor $\omega$ to $\omega_r$ gives

$$
Y_d\simeq\frac{\omega_rq^2/\hbar}{G+i(\omega_q-\omega)}=2C\,\frac{g^2}{G+i(\omega_q-\omega)} . \tag{13}
$$

The combination $q^2\omega_r/2\hbar C$ of Eq. (3) has appeared here without quantization of the resonator. Equation (13) is the near-resonance admittance of a series RLC branch tuned to $\omega_q$, with resistance $R_d=G/(2Cg^2)$ and inductance $1/(4Cg^2)$.

### Step 5: assembling the transmission

To leading order the numerator of Eq. (9) is $-2Z_0\omega_r^2C_1C_2$, which equals $-2C\sqrt{\kappa_1\kappa_2}$ by Eq. (12). The denominator is

$$
C\kappa+2iC(\omega_r-\omega)+\frac{2Cg^2}{G+i(\omega_q-\omega)} .
$$

Cancelling $2C$ gives $S_{21}=-t$, with $t$ again as in Eq. (1). The limit can be stated precisely: multiply $g$, $G$, the three loss rates and both detunings by a common factor, and let that factor tend to zero at fixed $\omega_r$, $C$ and $Z_0$. Equation (1) is unchanged by this scaling, and Eq. (9) tends to $-t$.

## What each route assumes

Both routes use the two-level dot, the coupling (2) and the three common premises, but they apply them at different points.

| Ingredient | Route 1 | Route 2 |
|---|---|---|
| Resonator | One quantized mode | One node of a linear classical circuit |
| Ports | Continua with flat coupling; $\kappa_n$ are parameters | Matched lines with $\omega C_nZ_0\ll1$; $\kappa_n$ are derived |
| Dot damping | Lindblad terms | Exponential decay and Gaussian white frequency noise |
| Ground state | Starting point of the excitation count | State in which the Kubo average is taken |
| Weak drive | Terms of order $\lvert A\rvert^3$ are dropped | Charge is taken as linear in $V$ |
| Narrow band | Imposed at the start, in Eq. (4) and the flat coupling | Imposed at the end, on Eqs. (9) and (11) |

**Both routes assume an environment without memory.** Route 1 builds this into the Lindblad terms. In Route 2 it makes the phase variance linear in time, which gives an exponential $c(\tau)$ and hence a single rate $G$. Since $\gamma_1$ and $\gamma_\phi$ enter Eq. (1) through $G$ alone, the weak-drive transmission does not separate them.

**Both routes calculate a mean amplitude.** The quantity $|t|^2$ is the fraction of the incoming power that is transmitted coherently with the drive. In Route 1 the total flux leaving port 2 is $\kappa_2\langle a^\dagger a\rangle$, which is at least the coherent flux $\kappa_2|\alpha|^2$.

**Route 1 bounds the excitation caused by the drive.** Let $p_+=\langle\sigma_+\sigma_-\rangle$ be the excited-state population. The coupling and pure dephasing conserve $N$, so in the steady state the supply of excitations balances their loss:

$$
2\sqrt{\kappa_1}\,\mathrm{Re}(A^*\alpha)=\kappa\langle a^\dagger a\rangle+\gamma_1p_+ .
$$

With $\langle a^\dagger a\rangle\ge|\alpha|^2$, this gives $\gamma_1p_+\le2\sqrt{\kappa_1}|A||\alpha|-\kappa|\alpha|^2$. The right side is a parabola in $|\alpha|$ with maximum $\kappa_1|A|^2/\kappa$. In terms of the incoming power $P=\hbar\omega|A|^2$,

$$
p_+\le\frac{\kappa_1}{\kappa}\,\frac{P}{\hbar\omega\gamma_1}. \tag{14}
$$

This bound does not use the expansion in $A$. A power that makes its right side small keeps the dot close to its ground state at any detuning within the model.

**Route 2 keeps a form that precedes the narrow-band step.** Equations (9) and (11) can be evaluated as they stand. Their difference from Eq. (1) measures the effect of premise 3 within the circuit model.

## Example: a GaAs double dot

Take a GaAs double dot with $G/2\pi$ = 40 MHz. All other device parameters are assumed, so the results below belong to this model:

- Resonator frequency $\omega_r/2\pi$ = 6 GHz, with impedance $\sqrt{L/C}$ = 1000 Ω and lines of $Z_0$ = 50 Ω.
- Loss rates $\kappa_1/2\pi$ = 3 MHz, $\kappa_2/2\pi$ = 5 MHz and $\kappa_i/2\pi$ = 2 MHz.
- Lever arm $\beta$ = 0.1 and a tunnel coupling set to $2t_c=\hbar\omega_r$.
- Relaxation rate $\gamma_1/2\pi$ = 20 MHz, which leaves $\gamma_\phi/2\pi$ = 30 MHz.

These values give $C$ = 26.5 fF, $V_0$ = 8.66 µV and $g_0/2\pi$ = 105 MHz. Equation (12) requires $C_1$ = 2.65 fF and $C_2$ = 3.42 fF. Premise 1 asks for a temperature well below $\hbar\omega_r/k_B$ = 0.288 K. By Eq. (14), a tone at $\omega_r$ keeps $p_+$ at or below 0.01 if its power does not exceed 1.67 × 10⁻¹⁷ W, or -138 dBm.

### Dot in resonance

At $\varepsilon=0$ the dot is resonant with the resonator. For a probe at the common frequency, Eq. (1) reduces to

$$
t=\frac{2\sqrt{\kappa_1\kappa_2}/\kappa}{1+2g^2/(\kappa G)} .
$$

The numerator is the peak transmission without the dot, 0.775. The ratio $2g^2/(\kappa G)$ is 54.8, so the dot lowers the amplitude to 0.0139. In circuit terms, the branch resistance $R_d$ = 1.10 × 10⁴ Ω shunts the loaded resonator's resistance $1/(\kappa C)$ = 6.00 × 10⁵ Ω.

The poles of Eq. (1) for $\omega_q=\omega_r$ solve $[\kappa/2+i(\omega_r-\omega)][G+i(\omega_r-\omega)]+g^2=0$, which gives

$$
\omega_\pm=\omega_r\pm\sqrt{g^2-\frac{(G-\kappa/2)^2}{4}}-\frac{i}{2}\left(G+\frac{\kappa}{2}\right).
$$

Their real parts are separated by 206 MHz. This exceeds the full width of each mode, $(G+\kappa/2)/2\pi$ = 45 MHz, and the transmission has two peaks. The table compares Eq. (1) with the unexpanded circuit.

| $(\omega-\omega_r)/2\pi$ in MHz | $\lvert t\rvert$, Eq. (1) | $\lvert S_{21}\rvert$, Eqs. (9) and (11) |
|---|---|---|
| -150 | 0.0455 | 0.0421 |
| -100 | 0.0898 | 0.0879 |
| 0 | 0.0139 | 0.0139 |
| 100 | 0.0898 | 0.0916 |
| 150 | 0.0455 | 0.0492 |

The largest relative difference among these points is 8.0 percent.

### Dot detuned

With $\Delta=\omega_q-\omega$, the real and imaginary parts of $\Sigma$ in Eq. (8) act as an added loss rate and a shift of the resonator frequency:

$$
\delta\kappa=\frac{2g^2G}{G^2+\Delta^2},\qquad \delta\omega_r=-\frac{g^2\Delta}{G^2+\Delta^2}.
$$

Setting $\varepsilon$ = 0.01 meV raises $\omega_q/2\pi$ to 6.47 GHz and lowers $g/2\pi$ to 97.1 MHz. For a probe at $\omega_r$, the added loss is $\delta\kappa/2\pi$ = 3.40 MHz and the shift is $\delta\omega_r/2\pi$ = −20.0 MHz. The transmission then has magnitude 0.184 and, in the $e^{-i\omega\tau}$ convention, a phase of 71.4 degrees relative to that of the resonator without the dot.